# How far can vacancy-producing doping lower a Frenkel conductor's conductivity?: verification in Python

```python
"""
Result under test: in a Frenkel conductor whose interstitials are phi = 4
times as mobile as its vacancies, vacancy-producing doping can lower the
steady conductivity to 80 percent of the pure value, but no further.
Neutral dopant-vacancy pairs change the dopant needed, not this floor.

Symbols: n_i, n_v = interstitial and free-vacancy densities; n0 = their
common value in the pure crystal; x = n_v/n0; K = pair association constant.
Densities inside the program are in units of 1e17 per cubic centimetre.
Independent road: numerical minimization of the lattice free energy at a
given total dopant density, without any use of mass-action equations.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import expit, xlogy

# Round model parameters
temperature = 500.0          # K
lattice_nm = 0.56            # cubic cell edge, four cations per cell
frenkel_ev = 1.00            # free energy without mixing entropy
binding_ev = 0.30            # nearest dopant-vacancy pair
permittivity = 12.0          # relative
mobility_i = 1.0e-3          # cm2/Vs
mobility_v = 2.5e-4          # cm2/Vs
phi = mobility_i / mobility_v

kt_ev = const.k * temperature / const.e
unit_nm3 = 1e-4              # 1e17 cm^-3 expressed in nm^-3
sites = 4 / lattice_nm**3 / unit_nm3
nearest_nm = lattice_nm / np.sqrt(2)

# Derived formulas
n0 = np.sqrt(2) * sites * np.exp(-frenkel_ev / (2 * kt_ev))


def association(binding):
    return 12 / sites * np.exp(binding / kt_ev)


def dopant_total(x, constant):
    return n0 * (x - 1 / x) * (1 + constant * n0 * x)


def ratio_formula(x, mobility_ratio):
    return (mobility_ratio / x + x) / (1 + mobility_ratio)


# Independent equilibrium: lattice free energy in units of kT
def mixing(density, available):
    return (xlogy(density, density / available)
            + (available - density) * np.log1p(-density / available))


def free_energy(n_i, n_pair, dopant, binding):
    free_dopant = dopant - n_pair
    n_v = n_i + free_dopant
    return (n_i * frenkel_ev / kt_ev - n_pair * binding / kt_ev
            + mixing(n_i, 2 * sites) + mixing(n_v, sites)
            + mixing(free_dopant, sites) + mixing(n_pair, 12 * sites))


def equilibrium(dopant, binding):
    """Return interstitial, free-vacancy and pair densities."""
    if dopant == 0:
        best = minimize_scalar(
            lambda u: free_energy(np.exp(u), 0.0, 0.0, binding),
            bounds=(-5, 5), method="bounded", options={"xatol": 1e-9})
        return np.exp(best.x), np.exp(best.x), 0.0
    best = minimize(
        lambda p: free_energy(np.exp(p[0]), dopant * expit(p[1]),
                              dopant, binding),
        [0.0, 0.0], method="Nelder-Mead",
        options={"initial_simplex": [[0, 0], [1, 0], [0, 1]],
                 "xatol": 1e-8, "fatol": 1e-13, "maxiter": 500})
    n_i = np.exp(best.x[0])
    n_pair = dopant * expit(best.x[1])
    return n_i, n_i + dopant - n_pair, n_pair


pure_i, pure_v, _ = equilibrium(0.0, binding_ev)


def ratio_numeric(dopant, binding, mobility_ratio):
    n_i, n_v, _ = equilibrium(dopant, binding)
    return ((mobility_ratio * n_i + n_v)
            / (mobility_ratio * pure_i + pure_v))


def search_floor(binding, mobility_ratio):
    best = minimize_scalar(
        lambda u: ratio_numeric(np.exp(u), binding, mobility_ratio),
        bounds=(np.log(0.3), np.log(100)), method="bounded",
        options={"xatol": 1e-5})
    return best.fun, np.exp(best.x)


# Densities, bound fraction and conductivity; the tolerance covers the
# exclusion of two defects of the same kind from one site, which the
# numerical free energy keeps and the formulas drop.
assert abs(pure_i / n0 - 1) < 5e-4
k_pair = association(binding_ev)
table = []
for x in (1.2, 2.0, 4.0, 8.0):
    dopant = dopant_total(x, k_pair)
    n_i, n_v, n_pair = equilibrium(dopant, binding_ev)
    bound = k_pair * n0 * x / (1 + k_pair * n0 * x)
    assert abs(n_v / (n0 * x) - 1) < 5e-4
    assert abs(n_i * x / n0 - 1) < 5e-4
    assert abs(n_pair / dopant - bound) < 5e-4
    numeric = ((phi * n_i + n_v) / (phi * pure_i + pure_v))
    assert abs(numeric - ratio_formula(x, phi)) < 5e-4
    table.append((x, dopant, n_pair / dopant, numeric))

# The floor is the same for every binding energy; its position is not.
# A flat minimum fixes the position less sharply than the value.
floors = []
for binding in (0.0, 0.30, 0.40):
    floor, position = search_floor(binding, phi)
    expected = dopant_total(np.sqrt(phi), association(binding))
    assert abs(floor - 0.8) < 2e-4
    assert abs(position / expected - 1) < 0.02
    floors.append((binding, floor, position))

other_ratios = []
for mobility_ratio in (3.0, 5.0):
    floor, _ = search_floor(binding_ev, mobility_ratio)
    expected = 2 * np.sqrt(mobility_ratio) / (1 + mobility_ratio)
    assert abs(floor - expected) < 2e-4
    other_ratios.append((mobility_ratio, floor))

# Conductivity is below the pure value only up to the return point.
dopant_return = dopant_total(phi, k_pair)
for factor in (0.02, 0.3, 0.9):
    value = ratio_numeric(factor * dopant_return, binding_ev, phi)
    assert 0.8 - 2e-4 < value < 1
for factor in (1.1, 2.0):
    assert ratio_numeric(factor * dopant_return, binding_ev, phi) > 1

# Screening estimate
bjerrum_nm = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity
                           * const.k * temperature) * 1e9


def inverse_screening(n_v):
    return np.sqrt(8 * np.pi * bjerrum_nm * n_v * unit_nm3)


def log_activity(n_v, radius):
    kappa = inverse_screening(n_v)
    return -bjerrum_nm * kappa / (2 * (1 + kappa * radius))


# Cloud of total charge minus one outside the radius: its potential at the
# centre by quadrature; half of it is the free energy of charging.
for radius in (nearest_nm, bjerrum_nm / 2):
    kappa = inverse_screening(2 * n0)
    end = radius + 40 / kappa
    potential = quad(lambda r: np.exp(-kappa * (r - radius)),
                     radius, end, limit=200)[0]
    charge = quad(lambda r: r * np.exp(-kappa * (r - radius)),
                  radius, end, limit=200)[0]
    half_energy = -bjerrum_nm * potential / charge / 2
    assert abs(half_energy - log_activity(2 * n0, radius)) < 1e-7


def screened_floor(radius):
    pure = brentq(lambda n: np.log(n / n0) + log_activity(n, radius),
                  n0, 5 * n0)

    def interstitials(n_v):
        return n0**2 * np.exp(-2 * log_activity(n_v, radius)) / n_v

    best = minimize_scalar(
        lambda n: (phi * interstitials(n) + n) / ((1 + phi) * pure),
        bounds=(pure, 10 * pure), method="bounded",
        options={"xatol": 1e-8})
    n_v = best.x
    constant = k_pair * np.exp(2 * log_activity(n_v, radius))
    dopant = (n_v - interstitials(n_v)) * (1 + constant * n_v)
    return pure, best.fun, dopant


screened = []
for name, radius in (("nearest distance", nearest_nm),
                     ("half Bjerrum length", bjerrum_nm / 2)):
    pure, floor, dopant = screened_floor(radius)
    assert floor > 0.8
    screened.append((name, radius, pure, floor, dopant))

# Wider pairs: Coulomb weights of cation sites within half a Bjerrum length
reach = int(np.ceil(bjerrum_nm / lattice_nm)) + 1
steps = np.arange(-reach, reach + 1)
grid = np.array(np.meshgrid(steps, steps, steps)).reshape(3, -1)
grid = grid[:, grid.sum(axis=0) % 2 == 0]
distance = lattice_nm / 2 * np.sqrt((grid**2).sum(axis=0))
distance = distance[(distance > 0) & (distance < bjerrum_nm / 2)]
weights = np.exp(bjerrum_nm / distance)
near = distance < 1.01 * nearest_nm
assert near.sum() == 12
wide_factor = weights.sum() / weights[near].sum()

# Worked numbers
to_sigma = const.e * 1e17 * 1e6      # gives microsiemens per cm
sigma_pure = to_sigma * n0 * (mobility_i + mobility_v)
sigma_i = to_sigma * n0 / 2 * mobility_i
sigma_v = to_sigma * n0 * 2 * mobility_v
assert abs((sigma_i + sigma_v) / sigma_pure - 0.8) < 1e-12
dopant_floor = dopant_total(2.0, k_pair)

print(f"temperature: {temperature:.0f} K; kT: {kt_ev:.5f} eV")
print(f"lattice constant: {lattice_nm:.2f} nm")
print(f"nearest cation distance: {nearest_nm:.3f} nm")
print(f"cation site density N: {sites * 1e17:.3e} cm^-3")
print(f"Frenkel free energy g: {frenkel_ev:.2f} eV")
print(f"pair binding energy b: {binding_ev:.2f} eV")
print(f"relative permittivity: {permittivity:.0f}")
print(f"interstitial mobility: {mobility_i:.2e} cm2/Vs")
print(f"vacancy mobility: {mobility_v:.2e} cm2/Vs")
print(f"mobility ratio phi: {phi:.2f}")
print(f"pure defect density n0: {n0 * 1e17:.3e} cm^-3")
print(f"association constant K: {k_pair * 1e-17:.3e} cm^3")
print(f"K n0: {k_pair * n0:.4f}")
print(f"pure conductivity: {sigma_pure:.2f} uS/cm")
print(f"floor conductivity: {sigma_i + sigma_v:.2f} uS/cm")
print(f"  interstitial part: {sigma_i:.2f} uS/cm")
print(f"  vacancy part: {sigma_v:.2f} uS/cm")
print(f"interstitials at floor: {n0 / 2 * 1e17:.3e} cm^-3")
print(f"free vacancies at floor: {n0 * 2 * 1e17:.3e} cm^-3")
print(f"free dopants at floor: {1.5 * n0 * 1e17:.3e} cm^-3")
print(f"total dopants at floor: {dopant_floor * 1e17:.3e} cm^-3")
print(f"  per cation site: {dopant_floor / sites * 1e6:.1f} ppm")
print(f"total dopants at return: {dopant_return * 1e17:.3e} cm^-3")
print(f"  per cation site: {dopant_return / sites * 1e6:.1f} ppm")
print("free-energy minimization: x, dopants cm^-3, bound, ratio")
for x, dopant, bound, value in table:
    print(f"  {x:.1f}  {dopant * 1e17:.3e}  {bound:.4f}  {value:.4f}")
print("floor search: binding eV, lowest ratio, dopants cm^-3")
for binding, floor, position in floors:
    print(f"  {binding:.2f}  {floor:.4f}  {position * 1e17:.2e}")
for mobility_ratio, floor in other_ratios:
    print(f"lowest ratio for phi = {mobility_ratio:.0f}: {floor:.4f}")
print(f"vacancy site fraction at floor: {2 * n0 / sites:.2e}")
print(f"Bjerrum length: {bjerrum_nm:.3f} nm")
print(f"screening length at floor (ideal densities): "
      f"{1 / inverse_screening(2 * n0):.2f} nm")
for name, radius, pure, floor, dopant in screened:
    print(f"screened, R = {name}: {radius:.3f} nm")
    print(f"  pure defect density: {pure * 1e17:.3e} cm^-3")
    print(f"  lowest ratio at fixed mobilities: {floor:.4f}")
    print(f"  dopants there: {dopant * 1e17:.3e} cm^-3")
    print(f"  mobility loss to regain 0.8: {100 * (1 - 0.8 / floor):.1f} %")
print(f"K factor from wider pairs: {wide_factor:.3f}")
print(f"dopants at floor with wider pairs: "
      f"{dopant_total(2.0, k_pair * wide_factor) * 1e17:.3e} cm^-3")
print("every check passed")
```

Printed output:

```
temperature: 500 K; kT: 0.04309 eV
lattice constant: 0.56 nm
nearest cation distance: 0.396 nm
cation site density N: 2.278e+22 cm^-3
Frenkel free energy g: 1.00 eV
pair binding energy b: 0.30 eV
relative permittivity: 12
interstitial mobility: 1.00e-03 cm2/Vs
vacancy mobility: 2.50e-04 cm2/Vs
mobility ratio phi: 4.00
pure defect density n0: 2.939e+17 cm^-3
association constant K: 5.566e-19 cm^3
K n0: 0.1636
pure conductivity: 58.86 uS/cm
floor conductivity: 47.09 uS/cm
  interstitial part: 23.55 uS/cm
  vacancy part: 23.55 uS/cm
interstitials at floor: 1.470e+17 cm^-3
free vacancies at floor: 5.878e+17 cm^-3
free dopants at floor: 4.409e+17 cm^-3
total dopants at floor: 5.851e+17 cm^-3
  per cation site: 25.7 ppm
total dopants at return: 1.823e+18 cm^-3
  per cation site: 80.1 ppm
free-energy minimization: x, dopants cm^-3, bound, ratio
  1.2  1.289e+17  0.1641  0.9067
  2.0  5.851e+17  0.2465  0.8000
  4.0  1.823e+18  0.3956  1.0000
  8.0  5.344e+18  0.5669  1.6999
floor search: binding eV, lowest ratio, dopants cm^-3
  0.00  0.8000  4.41e+17
  0.30  0.8000  5.86e+17
  0.40  0.8000  1.91e+18
lowest ratio for phi = 3: 0.8660
lowest ratio for phi = 5: 0.7454
vacancy site fraction at floor: 2.58e-05
Bjerrum length: 2.785 nm
screening length at floor (ideal densities): 4.93 nm
screened, R = nearest distance: 0.396 nm
  pure defect density: 3.621e+17 cm^-3
  lowest ratio at fixed mobilities: 0.8666
  dopants there: 5.396e+17 cm^-3
  mobility loss to regain 0.8: 7.7 %
screened, R = half Bjerrum length: 1.393 nm
  pure defect density: 3.516e+17 cm^-3
  lowest ratio at fixed mobilities: 0.8473
  dopants there: 5.776e+17 cm^-3
  mobility loss to regain 0.8: 5.6 %
K factor from wider pairs: 1.375
dopants at floor with wider pairs: 6.392e+17 cm^-3
every check passed
```
